Dear colleague,

The electron quasi-Fermi level at the top of a Schottky barrier is fixed by a competition between two velocities: one for crossing the depletion layer, one for passing into the metal. I derive its position below, first for any barrier shape and then for a model amorphous silicon diode in the diffusion limit.

1. CONVENTIONS AND PREMISES

The semiconductor is n-type. The barrier top lies at x = 0, the metal is on the side x < 0, and the depletion layer ends at x = W. Electron energies are counted upward from the metal Fermi level, q is the positive elementary charge, k is Boltzmann's constant, and the temperature T is uniform.

Ec(x) is the energy of the mobility edge, above which electrons are mobile. Its value at the barrier top is Φ = Ec(0). The quasi-Fermi level of the electrons is ζ(x), and ζ without an argument means ζ(0). The voltage V is the one across the junction itself, positive in forward bias, so that ζ(W) = qV. The current density J is positive in forward bias, when electrons move toward the metal and the conventional current points along +x.

The premises are these.

(a) The mobile electrons are nondegenerate, with a uniform effective density of states Nc:
n(x) = Nc exp{[ζ(x) − Ec(x)]/kT}.

(b) Between 0 and W they move by drift and diffusion with a uniform mobility μ that does not depend on the field. The diffusion coefficient is D = μkT/q.

(c) The state is steady, and electrons neither recombine nor are generated between 0 and W. Electrons in localized states carry no current; as many are released as are captured. Hence J does not depend on x.

(d) The electrons heading from the barrier top into the metal have the velocities of a Maxwellian with mass m and density n(0). All of them are collected. The metal stays in equilibrium, and tunnelling is left out.

2. THE CURRENT THROUGH THE INTERFACE

By premise (d), the number of electrons entering the metal per unit area and time is

n(0) ∫₀^∞ w √(m/2πkT) exp(−mw²/2kT) dw = n(0) vR, with vR = √(kT/2πm).

The opposite flux, from the metal into the semiconductor, depends on the metal and on the barrier height Φ, but not on ζ. If ζ were zero, the electrons at the top would be in equilibrium with the metal, and detailed balance would make the two fluxes equal. The opposite flux is therefore vR n*, where

n* = Nc exp(−Φ/kT).

Write u = exp(ζ/kT). Premise (a) then gives n(0) = n* u, and the net current is

J = q vR n* (u − 1). (1)

3. THE CURRENT THROUGH THE DEPLETION LAYER

The force on an electron is −dEc/dx, so the electron flux along +x is −(μ/q) n dEc/dx − D dn/dx. Multiplication by the charge −q gives

J = μ n dEc/dx + qD dn/dx.

From premise (a), dn/dx = (n/kT)(dζ/dx − dEc/dx). With qD = μkT the two terms in dEc/dx cancel, which leaves

J = μ n dζ/dx.

Now insert n and use exp(ζ/kT) dζ/dx = kT d[exp(ζ/kT)]/dx:

J exp(Ec/kT) = μkT Nc d[exp(ζ/kT)]/dx.

J is constant, so integration from 0 to W gives

J ∫₀^W exp(Ec/kT) dx = μkT Nc [exp(qV/kT) − u].

Take the factor exp(Φ/kT) out of the integral and define an effective length ℓ and a diffusion velocity vD:

ℓ = ∫₀^W exp{−[Φ − Ec(x)]/kT} dx, vD = D/ℓ.

The current becomes

J = q vD n* [exp(qV/kT) − u]. (2)

4. THE QUASI-FERMI LEVEL AT THE TOP

Equations (1) and (2) describe the same current. Equating them and cancelling q n* gives

vR (u − 1) = vD [exp(qV/kT) − u].

Collecting the terms in u yields the result:

exp(ζ/kT) = [vD exp(qV/kT) + vR]/(vR + vD). (3)

The right-hand side is a weighted mean of exp(qV/kT) and 1, with weights vD/(vR + vD) and vR/(vR + vD). Hence ζ lies between the metal Fermi level, 0, and the quasi-Fermi level at the depletion edge, qV. The factor n* has cancelled, so the barrier height enters through vD alone.

Putting (3) back into (1) gives the current:

J = q n* [vR vD/(vR + vD)] [exp(qV/kT) − 1]. (4)

The reciprocal velocities add, as resistances in series do. For small V, the first-order expansion of (3) is ζ = qV vD/(vR + vD), with vD taken at zero bias. The applied voltage is then divided in proportion to 1/vR at the interface and 1/vD in the depletion layer.

5. STRONG FORWARD AND STRONG REVERSE BIAS

The total difference qV consists of the interface step ζ and the drop qV − ζ across the depletion layer. Equation (3) gives the latter as

qV − ζ = kT ln{(vR + vD)/[vD + vR exp(−qV/kT)]}.

In strong forward bias, meaning vR exp(−qV/kT) ≪ vD, this tends to

qV − ζ → kT ln(1 + vR/vD). (5)

At finite bias the drop is smaller than (5) by kT ln[1 + (vR/vD) exp(−qV/kT)]. The rest of qV appears at the interface.

In strong reverse bias, meaning vD exp(qV/kT) ≪ vR, equation (3) gives

ζ → −kT ln(1 + vD/vR). (6)

The rest of qV falls across the depletion layer. In both (5) and (6), vD is the value at the bias in question. The step (6) would saturate if vD were fixed, so the next task is to find how vD depends on V.

6. THE DIFFUSION VELOCITY FOR A UNIFORM SPACE CHARGE

I now add four premises. The depletion layer has a uniform positive charge density qN, which includes the charge of localized states. The charge of the mobile electrons is left out. The image force is also left out, so the barrier top lies at the metal surface and Φ does not depend on bias. The distance from ζ to Ec at the depletion edge does not depend on bias either.

The band bending is then qψ with ψ = ψ₀ − V, where ψ₀ is its zero-bias value in volts and V < ψ₀. Poisson's equation reads d²Ec/dx² = q²N/ε, with ε the permittivity. With dEc/dx = 0 at x = W, its solution is

Ec(x) = Φ − qψ + qψ (1 − x/W)², W = √(2εψ/qN).

Substitute t = 1 − x/W and write b = qψ/kT:

ℓ = W ∫₀¹ exp[−b(1 − t²)] dt. (7)

To see the dependence on bias, write W = λ√b with λ = √(2εkT/q²N), and substitute s = t√b. Then

ℓ = λ F(√b), F(y) = exp(−y²) ∫₀^y exp(s²) ds.

For large y, compare the integral with exp(y²)/(2y). Both grow without bound. Their derivatives are exp(y²) and exp(y²)[1 − 1/(2y²)], whose ratio tends to 1. L'Hôpital's rule therefore gives 2y F(y) → 1, and for large b

vD → 2D√b/λ = 2μψ/W = μEm, (8)

where Em = 2ψ/W is the magnitude of the field at the barrier top. Since W grows as √ψ, so does this limiting velocity.

The reverse-bias step (6) therefore does not saturate under these premises. It grows slowly in magnitude: once vD ≫ vR, each fourfold increase of ψ doubles vD and adds kT ln 2. In forward bias, as long as b stays large, vD falls as ψ shrinks, and the limiting drop (5) rises.

7. WHAT THE DIFFUSION LIMIT MEANS

The diffusion limit is vD ≪ vR. The current (4) then tends to q n* vD [exp(qV/kT) − 1], which no longer contains vR. It is tempting to conclude that the quasi-Fermi level at the top must coincide with the metal Fermi level. Equation (3), rewritten as

exp(ζ/kT) = 1 + [vD/(vR + vD)] [exp(qV/kT) − 1],

shows when that holds. In reverse bias it does: |ζ| is smaller than kT ln(1 + vD/vR), hence smaller than kT vD/vR. In forward bias it holds while the second term is small compared with 1. When that term reaches 1, at qV = kT ln(2 + vR/vD), the level has risen to ζ = kT ln 2. In strong forward bias it follows qV at the distance (5).

The current remains diffusion-limited all the same. By (3),

exp(qV/kT) − u = [vR/(vR + vD)] [exp(qV/kT) − 1],

so the shift of ζ from zero reduces the magnitude of the current (2) by the factor vR/(vR + vD) at every bias, and this factor tends to 1 in the diffusion limit.

The place of the drop follows from the integration in section 3, stopped at x instead of W:

exp[ζ(x)/kT] = u + [exp(qV/kT) − u] ℓ(x)/ℓ, (9)

where ℓ(x) is the integral defining ℓ with upper limit x. Its integrand is largest at the barrier top, so exp(ζ/kT) changes fastest there.

8. ILLUSTRATION: A MODEL AMORPHOUS SILICON DIODE

Take T = 300 K, so that kT = 25.9 meV. All material parameters are assumed, and the results belong to this model. The assumed values are a mobility μ = 1 cm²/(V s), a mass m equal to 1 free-electron mass, a relative permittivity of 12, a space-charge density N = 10¹⁶ cm⁻³ and a zero-bias band bending ψ₀ = 0.6 V.

The collection velocity is vR = 2.69 × 10⁶ cm/s, and the diffusion coefficient is D = 0.0259 cm²/s.

First take V = 0.3 V in forward bias. The remaining band bending is ψ = 0.300 V, so b = 11.6 and W = 199 nm. The integral (7) gives ℓ = 9.03 nm, hence vD = 2.86 × 10⁴ cm/s and vR/vD = 94.0. Equation (3) then places the quasi-Fermi level at the barrier top at

ζ = 182.31 meV

above the metal Fermi level. The drop across the depletion layer is 117.69 meV, against 117.71 meV from the limit (5). More than half of the applied voltage thus appears at the interface, although the factor vR/(vR + vD) in the current is 0.989.

Equation (9) locates the drop. At x = W/10 the quasi-Fermi level has already reached 296.61 meV, so more than nine tenths of the drop lies in the first tenth of the layer.

The same calculation at three other voltages gives:

V = 0.1 V: vD = 3.78 × 10⁴ cm/s, ζ = 12.93 meV
V = −2 V: vD = 8.81 × 10⁴ cm/s, ζ = -0.83 meV
V = −8 V: vD = 1.61 × 10⁵ cm/s, ζ = -1.50 meV

At all four voltages vD is less than a tenth of vR, so the model diode is on the diffusion side throughout. Between the two reverse voltages the interface step grows in magnitude, as the growth of vD requires, yet it stays below a tenth of kT. In this diode the quasi-Fermi level at the barrier top is therefore held close to the metal Fermi level in reverse bias, and it is released in forward bias.